# Bond species after one Wooten-Winer-Weaire transposition in zinc blende GaAs: a numerical check

```python
# Result under test: one Wooten-Winer-Weaire (WWW) transposition in perfect
# zinc blende GaAs creates exactly one Ga-Ga bond and one As-As bond.
# Chain A-B-C-D: bonds A-B and C-D are cut, A-C and B-D are formed, B-C stays.
# species: +1 = Ga, -1 = As. nbrs[i] = set of atoms bonded to atom i.
# Keating model: alpha = bond stretching, beta = bond bending constant,
# bond = crystal bond length. Lengths in nm, energies in eV.
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

lattice = 0.565          # nm, rough GaAs value
alpha_si, beta_si = 41.0, 9.0  # N/m, rough GaAs values
dielectric = 13.0        # rough static value
mismatch = 0.03          # assumed relative change of wrong-bond rest length
bond = lattice * np.sqrt(3) / 4
to_ev_nm2 = 1e-18 / const.e
alpha, beta = alpha_si * to_ev_nm2, beta_si * to_ev_nm2


def crystal(n):
    """Periodic n x n x n cubic cells; integer sites in units of lattice/4."""
    sites, species = [], []
    for cell in np.ndindex(n, n, n):
        for base in ((0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)):
            ga = 4 * np.array(cell) + np.array(base)
            sites += [ga, ga + 1]
            species += [1, -1]
    sites = np.array(sites) % (4 * n)
    diff = sites[None, :, :] - sites[:, None, :]
    diff = (diff + 2 * n) % (4 * n) - 2 * n
    touching = (diff**2).sum(axis=2) == 3
    nbrs = [set(np.flatnonzero(row).tolist()) for row in touching]
    return sites, np.array(species), nbrs


def transpose(nbrs, chain):
    """Return the new network, or None if the move is not allowed."""
    a, b, c, d = chain
    if a == d or c in nbrs[a] or d in nbrs[b]:
        return None
    new = [set(s) for s in nbrs]
    for i, j in ((a, b), (c, d)):
        new[i].remove(j)
        new[j].remove(i)
    for i, j in ((a, c), (b, d)):
        new[i].add(j)
        new[j].add(i)
    return new


def all_chains(nbrs):
    for b in range(len(nbrs)):
        for c in nbrs[b]:
            if b < c:
                for a in nbrs[b] - {c}:
                    for d in nbrs[c] - {b}:
                        yield a, b, c, d


def bond_counts(nbrs, species):
    """Numbers of Ga-Ga, As-As and Ga-As bonds, by inspection of every bond."""
    tally = Counter()
    for i, group in enumerate(nbrs):
        for j in group:
            if i < j:
                tally[int(species[i] + species[j])] += 1
    return tally[2], tally[-2], tally[0]


def count_rings(nbrs, size):
    """Number of closed loops of the given size without repeated atoms."""
    def walk(path):
        if len(path) == size:
            return int(path[0] in nbrs[path[-1]])
        return sum(walk(path + [k]) for k in nbrs[path[-1]]
                   if k > path[0] and k not in path)
    return sum(walk([start]) for start in range(len(nbrs))) // 2


def named_chain(sites, n, kind):
    """Chain Ga-As-Ga-As of the same orientation in every cell size."""
    index = {tuple(s): i for i, s in enumerate(sites.tolist())}
    b = np.array([1, 1, 1])
    c = b + np.array([-1, -1, -1])
    a = b + np.array([-1, 1, 1])
    step = [1, -1, -1] if kind == "trans" else [-1, 1, -1]
    d = c + np.array(step)
    return tuple(index[tuple((p % (4 * n)).tolist())] for p in (a, b, c, d))


def springs(nbrs, pos, box, species, stretch=0.0):
    neigh = np.array([sorted(s) for s in nbrs])
    shift = -box * np.round((pos[neigh] - pos[:, None, :]) / box)
    wrong = species[neigh] == species[:, None]
    return neigh, shift, bond * (1 + stretch * wrong)


diagonal = np.eye(4, dtype=bool)


def keating(flat, neigh, shift, rest):
    """Keating energy and gradient of a fourfold coordinated network."""
    pos = flat.reshape(-1, 3)
    vec = pos[neigh] + shift - pos[:, None, :]
    product = rest[:, :, None] * rest[:, None, :]
    weight = 3 * np.where(diagonal, alpha, beta) / (16 * product)
    target = product * np.where(diagonal, 1.0, -1.0 / 3.0)
    error = vec @ vec.transpose(0, 2, 1) - target
    pull = 4 * (weight * error) @ vec
    grad = -pull.sum(axis=1)
    for k in range(3):
        grad[:, k] += np.bincount(neigh.ravel(), pull[:, :, k].ravel(),
                                  minlength=len(pos))
    return float((weight * error**2).sum()), grad.ravel()


def relax(start, model):
    res = minimize(keating, start.ravel(), args=model, jac=True,
                   method="L-BFGS-B",
                   options=dict(maxiter=3000, maxfun=4000, maxcor=20,
                                ftol=1e-13, gtol=1e-5))
    assert np.abs(res.jac).max() < 2e-2   # eV/nm, residual force
    return res.fun, res.x.reshape(-1, 3)


kicks = np.random.default_rng(7).normal(0.0, 0.03, (6, 4, 3))  # nm


def relaxed_defect(n, kind):
    """Lowest relaxed energy found from six slightly displaced starts."""
    sites, species, nbrs = crystal(n)
    chain = named_chain(sites, n, kind)
    new = transpose(nbrs, chain)
    pos, box = sites * lattice / 4, n * lattice
    model = springs(new, pos, box, species)
    unrelaxed = keating(pos.ravel(), *model)[0]
    best = None
    for kick in kicks:
        start = pos.copy()
        start[list(chain)] += kick
        trial = relax(start, model)
        if best is None or trial[0] < best[0]:
            best = trial
    return dict(energy=best[0], pos=best[1], unrelaxed=unrelaxed, new=new,
                chain=chain, species=species, box=box, model=model, ideal=pos)


# Every possible first move in a 64-atom cell
sites2, species2, perfect2 = crystal(2)
assert all(len(s) == 4 for s in perfect2)
before = bond_counts(perfect2, species2)
assert before == (0, 0, 2 * len(species2))
first = Counter()
for chain in all_chains(perfect2):
    new = transpose(perfect2, chain)
    assert new is not None and all(len(s) == 4 for s in new)
    first[bond_counts(new, species2)] += 1
assert set(first) == {(1, 1, 2 * len(species2) - 2)}
after = next(iter(first))
print("Atoms in the test cell:", len(species2))
print("Bonds before (Ga-Ga, As-As, Ga-As):", before)
print("First moves tested:", sum(first.values()))
print("Bonds after every first move:", after)

# Every possible second move: wrong bonds stay paired, but may vanish
defect2 = transpose(perfect2, named_chain(sites2, 2, "trans"))
second = Counter()
for chain in all_chains(defect2):
    new = transpose(defect2, chain)
    if new is not None:
        second[bond_counts(new, species2)[:2]] += 1
assert all(ga == as_ for ga, as_ in second)
assert second[(0, 0)] >= 1 and len(second) > 1
for pair, number in sorted(second.items()):
    print("Second moves ending with (Ga-Ga, As-As) =", pair, ":", number)

# No single exchange of a Ga with an As atom removes the wrong bonds
fewest = 10**9
for g in np.flatnonzero(species2 == 1):
    for s in np.flatnonzero(species2 == -1):
        label = species2.copy()
        label[g], label[s] = -1, 1
        ga, as_, _ = bond_counts(defect2, label)
        assert ga == as_
        fewest = min(fewest, ga + as_)
assert fewest >= 2
print("Fewest wrong bonds after any one Ga/As exchange:", fewest)

# Rings in a 216-atom cell
sites3, species3, perfect3 = crystal(3)
rings = {m: count_rings(perfect3, m) for m in (3, 4, 5, 6)}
assert rings == {3: 0, 4: 0, 5: 0, 6: 2 * len(species3)}
print("Perfect 216-atom cell, loops of 5 and 6:", rings[5], rings[6])
for kind, expected in (("trans", 4), ("gauche", 2)):
    new = transpose(perfect3, named_chain(sites3, 3, kind))
    rings = {m: count_rings(new, m) for m in (3, 4, 5, 6)}
    assert rings[3] == rings[4] == 0 and rings[5] == expected
    print("After", kind, "move, loops of 5 and 6:", rings[5], rings[6])

# Keating model: perfect crystal, bulk modulus and gradient
pos3, box3 = sites3 * lattice / 4, 3 * lattice
neigh, shift, rest = springs(perfect3, pos3, box3, species3)
assert keating(pos3.ravel(), neigh, shift, rest)[0] < 1e-18
eps = 1e-3
strained = sum(keating((1 + e) * pos3.ravel(), neigh, (1 + e) * shift, rest)[0]
               for e in (eps, -eps))
gpa = const.e * 1e27 / 1e9
bulk = strained / (9 * eps**2 * box3**3) * gpa
bulk_formula = np.sqrt(3) * (3 * alpha + beta) / (12 * bond) * gpa
assert abs(bulk / bulk_formula - 1) < 1e-4
rng = np.random.default_rng(3)
point = pos3.ravel() + rng.normal(0, 0.01, pos3.size)
way = rng.normal(size=pos3.size)
way /= np.linalg.norm(way)
h = 1e-5
slope = (keating(point + h * way, neigh, shift, rest)[0]
         - keating(point - h * way, neigh, shift, rest)[0]) / (2 * h)
exact = keating(point, neigh, shift, rest)[1] @ way
assert abs(slope - exact) < 1e-5 * (1 + abs(exact))
print(f"Lattice constant (rough input): {lattice:.3f} nm")
print(f"Keating alpha, beta (rough input): {alpha_si:.0f}, {beta_si:.0f} N/m")
print(f"Crystal bond length: {bond:.4f} nm")
print(f"Second-neighbour distance: {lattice / np.sqrt(2):.4f} nm")
print(f"Bulk modulus of the model: {bulk:.1f} GPa")

# Relaxation of both kinds of move, then cell convergence of the lower one.
# The model has no repulsion between unbonded atoms. In the gauche minimum two
# of them are only 0.240 nm apart, less than a crystal bond length, so the
# gauche energy doesn't describe a realistic structure.
small = {kind: relaxed_defect(3, kind) for kind in ("trans", "gauche")}
for kind, run in small.items():
    print(f"{kind}, 216 atoms: strain energy before relaxation "
          f"{run['unrelaxed']:.2f} eV, after {run['energy']:.3f} eV")
kind = min(small, key=lambda k: small[k]["energy"])
middle, large = relaxed_defect(4, kind), relaxed_defect(5, kind)
print("Move carried to larger cells:", kind)
print(f"Strain energy, 512 atoms: {middle['energy']:.3f} eV")
print(f"Strain energy, 1000 atoms: {large['energy']:.3f} eV")
print(f"Shift 216 to 512 atoms: "
      f"{middle['energy'] - small[kind]['energy']:.4f} eV")
print(f"Shift 512 to 1000 atoms: {large['energy'] - middle['energy']:.4f} eV")
assert abs(large["energy"] - middle["energy"]) < 0.03 * large["energy"]

# Bonds found afresh from relaxed positions: four nearest atoms of each atom
pos, box, species = large["pos"], large["box"], large["species"]
diff = pos[None, :, :] - pos[:, None, :]
diff -= box * np.round(diff / box)
dist = np.sqrt((diff**2).sum(axis=2))
np.fill_diagonal(dist, np.inf)
order = np.argsort(dist, axis=1)
found = [set(row[:4].tolist()) for row in order]
ranked = np.sort(dist, axis=1)
assert all(i in found[j] for i in range(len(found)) for j in found[i])
assert ranked[:, 3].max() < ranked[:, 4].min()
geometric = bond_counts(found, species)
assert geometric == (1, 1, 2 * len(species) - 2)
a, b, c, d = large["chain"]
assert c in found[a] and d in found[b]
print("Bonds from relaxed positions (Ga-Ga, As-As, Ga-As):", geometric)
print(f"Relaxed Ga-Ga and As-As bonds: {dist[a, c]:.4f}, {dist[b, d]:.4f} nm")
print(f"Relaxed distances of the cut pairs A-B, C-D: "
      f"{dist[a, b]:.4f}, {dist[c, d]:.4f} nm")
print(f"Bond lengths, shortest and longest: {ranked[:, 0].min():.4f}, "
      f"{ranked[:, 3].max():.4f} nm")
print(f"Shortest distance between unbonded atoms: {ranked[:, 4].min():.4f} nm")
neigh, shift, rest = large["model"]
vec = pos[neigh] + shift - pos[:, None, :]
unit = vec / np.linalg.norm(vec, axis=2)[:, :, None]
cosines = (unit @ unit.transpose(0, 2, 1))[:, ~diagonal]
angles = np.degrees(np.arccos(np.clip(cosines, -1, 1)))
print(f"Bond angles, smallest and largest: {angles.min():.1f}, "
      f"{angles.max():.1f} degrees")

# Sizes of neglected effects
for change in (mismatch, -mismatch):
    model = springs(large["new"], large["ideal"], box, species, change)
    energy = relax(pos, model)[0]
    print(f"Wrong-bond rest lengths {100 * change:+.0f}%: energy shift "
          f"{energy - large['energy']:+.3f} eV")
share = {1: 3 / 4, -1: 5 / 4}   # valence electrons divided by four bonds
in_gaga = share[int(species[a])] + share[int(species[c])]
in_asas = share[int(species[b])] + share[int(species[d])]
transfer = 2 - in_gaga
gap = (pos[b] + diff[b, d] / 2) - (pos[a] + diff[a, c] / 2)
gap = np.linalg.norm(gap - box * np.round(gap / box))
coulomb = transfer**2 * const.e / (4 * np.pi * const.epsilon_0 * gap * 1e-9)
print(f"Electrons in Ga-Ga and As-As bonds: {in_gaga:.2f}, {in_asas:.2f}")
print(f"Distance between wrong-bond midpoints: {gap:.4f} nm")
print(f"Coulomb scale of moving {transfer:.2f} electron, bare: "
      f"{coulomb:.2f} eV")
print(f"Same, dielectric constant {dielectric:.0f} (rough): "
      f"{coulomb / dielectric:.3f} eV")
print(f"Thermal energy at 300 K: {const.k * 300 / const.e:.4f} eV")
print("no test failed")
```

Running it gives:

```
Atoms in the test cell: 64
Bonds before (Ga-Ga, As-As, Ga-As): (0, 0, 128)
First moves tested: 1152
Bonds after every first move: (1, 1, 126)
Second moves ending with (Ga-Ga, As-As) = (0, 0) : 1
Second moves ending with (Ga-Ga, As-As) = (1, 1) : 52
Second moves ending with (Ga-Ga, As-As) = (2, 2) : 1099
Fewest wrong bonds after any one Ga/As exchange: 4
Perfect 216-atom cell, loops of 5 and 6: 0 432
After trans move, loops of 5 and 6: 4 420
After gauche move, loops of 5 and 6: 2 422
Lattice constant (rough input): 0.565 nm
Keating alpha, beta (rough input): 41, 9 N/m
Crystal bond length: 0.2447 nm
Second-neighbour distance: 0.3995 nm
Bulk modulus of the model: 77.9 GPa
trans, 216 atoms: strain energy before relaxation 42.56 eV, after 3.355 eV
gauche, 216 atoms: strain energy before relaxation 44.80 eV, after 9.298 eV
Move carried to larger cells: trans
Strain energy, 512 atoms: 3.321 eV
Strain energy, 1000 atoms: 3.309 eV
Shift 216 to 512 atoms: -0.0335 eV
Shift 512 to 1000 atoms: -0.0117 eV
Bonds from relaxed positions (Ga-Ga, As-As, Ga-As): (1, 1, 1998)
Relaxed Ga-Ga and As-As bonds: 0.2496, 0.2496 nm
Relaxed distances of the cut pairs A-B, C-D: 0.3658, 0.3658 nm
Bond lengths, shortest and longest: 0.2287, 0.2507 nm
Shortest distance between unbonded atoms: 0.3398 nm
Bond angles, smallest and largest: 88.7, 144.3 degrees
Wrong-bond rest lengths +3%: energy shift -0.085 eV
Wrong-bond rest lengths -3%: energy shift +0.105 eV
Electrons in Ga-Ga and As-As bonds: 1.50, 2.50
Distance between wrong-bond midpoints: 0.3658 nm
Coulomb scale of moving 0.50 electron, bare: 0.98 eV
Same, dielectric constant 13 (rough): 0.076 eV
Thermal energy at 300 K: 0.0259 eV
no test failed
```
